\section*{Capture and emission rates from one trap relaxation}

\section*{Problem}

In a gallium nitride transistor, electrons caught by traps in the buffer repel the electrons of the channel and reduce the current. This is one mechanism of current collapse. Consider a single kind of trap that is either empty or filled by one electron. Let $f(t)$ be the probability that it is filled. After a change of bias, $f$ relaxes exponentially at the rate $\lambda=5\ \mathrm{s^{-1}}$ toward the final value $f_\infty=0.8$.

An empty trap captures an electron with probability $c$ per unit time, and a filled trap emits its electron with probability $e$ per unit time. Both rates are constant during the relaxation.

\begin{enumerate}
\item[(a)] Derive the equation for $f(t)$, solve it, and find $c$ and $e$. Show that the answer is unique.
\item[(b)] Can the relaxation rate alone determine $c$ and $e$? Propose a second measurement that isolates $e$, and find how an error in $f_\infty$ affects the answer.
\item[(c)] The trap is in GaN at $300\ \mathrm K$, with electron effective mass $m=0.2\,m_0$ ($m_0$ is the free-electron mass) and capture cross-section $\sigma=10^{-15}\ \mathrm{cm^2}$. Find the local free-electron density and the depth of the trap below the conduction band.
\item[(d)] Estimate how heating, the trapped charge itself and a strong electric field affect the separation of the rates.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The two rates}

In a short time $dt$, a trap is empty with probability $1-f$ and then captures with probability $c\,dt$. It is filled with probability $f$ and then emits with probability $e\,dt$. Two events within $dt$ contribute at order $dt^2$ and drop out as $dt\to0$. The gain minus the loss gives
\begin{equation}
\frac{df}{dt}=c(1-f)-ef=c-(c+e)f .
\label{rate}
\end{equation}
The rate $c$ refers to an empty trap. The capture flux, averaged over all traps, is $c(1-f)$, which falls as the traps fill even though $c$ is constant.

At the plateau $df/dt=0$, so
\begin{equation}
f_\infty=\frac{c}{c+e}.
\label{plateau}
\end{equation}
Hence $c=(c+e)f_\infty$. Inserting this in (\ref{rate}) gives
\begin{equation}
\frac{df}{dt}=-(c+e)(f-f_\infty).
\end{equation}
Let $y=f-f_\infty$. Since $f_\infty$ is constant, $dy/dt=-(c+e)y$, with solution $y(t)=y(0)e^{-(c+e)t}$. With $f_0=f(0)$,
\begin{equation}
f(t)=f_\infty+(f_0-f_\infty)e^{-\lambda t},\qquad \lambda=c+e .
\label{solution}
\end{equation}
The rates add because an excess $y$ of filled traps lowers the capture flux by $cy$ and raises the emission flux by $ey$, and both changes reduce the excess. Equations (\ref{plateau}) and (\ref{solution}) now give
\begin{align}
c&=\lambda f_\infty=5\times0.8\ \mathrm{s^{-1}}=4\ \mathrm{s^{-1}},\\
e&=\lambda-c=\lambda(1-f_\infty)=5\times0.2\ \mathrm{s^{-1}}=1\ \mathrm{s^{-1}}.
\end{align}

For uniqueness, note that the observed curve obeys $df/dt=\lambda f_\infty-\lambda f$. Equation (\ref{rate}) requires $df/dt=c-(c+e)f$. If $f_0\ne f_\infty$, $f$ takes many values during the transient, and two linear functions of $f$ that agree at two values have equal coefficients. Therefore $c+e=\lambda$ and $c=\lambda f_\infty$, with no freedom left. If $f_0=f_\infty$, there is no transient and $\lambda$ cannot be read.

The fluxes confirm the balance. At the plateau, capture contributes $4\times0.2=0.8\ \mathrm{s^{-1}}$ and emission removes $1\times0.8=0.8\ \mathrm{s^{-1}}$. Individual traps keep switching while their average stands still. The initial slopes show each process alone: for $f_0=0$ the slope is $c=4\ \mathrm{s^{-1}}$, and for $f_0=1$ it is $-e=-1\ \mathrm{s^{-1}}$.

The same result can be read from waiting times. At a constant emission rate, a filled trap survives for a time $t$ with probability $e^{-et}$, so its mean filled time is $\int_0^\infty e^{-et}dt=1/e=1\ \mathrm s$. The mean empty time is likewise $1/c=0.25\ \mathrm s$. The fraction of time spent filled is $1/(1+0.25)=0.8$.

As a test, capture and emission events were drawn at random for 200\,000 initially empty traps, using rates of 4 and $1\ \mathrm{s^{-1}}$. An exponential fitted to their mean occupancy over $2\ \mathrm s$ returned $c=3.989\ \mathrm{s^{-1}}$ and $e=0.9992\ \mathrm{s^{-1}}$, each within one standard error of the rate used.

\subsection*{(b) What each measurement determines}

The relaxation rate fixes the sum $c+e$ and nothing more. Exchanging the rates, so that $c=1\ \mathrm{s^{-1}}$ and $e=4\ \mathrm{s^{-1}}$, leaves $\lambda=5\ \mathrm{s^{-1}}$ but lowers the plateau to $1/5=0.2$. The plateau is what distinguishes the two cases.

The observed time constant is $1/\lambda=0.2\ \mathrm s$, whereas the emission time is $1/e=1\ \mathrm s$. Taking the first for the second would overestimate emission fivefold. The two times agree when $c\ll e$, which means $f_\infty\ll1$.

A second measurement can isolate emission. Let the trap reach its plateau, then remove the free electrons so that $c=0$. Equation (\ref{rate}) becomes $df/dt=-ef$, and
\begin{equation}
f(t)=0.8\,e^{-et}.
\end{equation}
After $1\ \mathrm s$ the occupancy is $0.8\,e^{-1}=0.294$; random events for 200\,000 traps gave $0.2937$, in agreement within the sampling error of $0.001$. The method requires that the change of bias leave $e$ unchanged. Part (d) shows that a large change of field can violate this condition.

A current transient also needs calibration before it yields $f_\infty$. Suppose that the current responds linearly, $I=I_{\rm empty}-Af$, where $I_{\rm empty}$ is the current with all traps empty and $A$ is the loss when all are filled. Then $I(t)$ has the same $\lambda$ as $f(t)$, whatever the value of $A$, but
\begin{equation}
f_\infty=\frac{I_{\rm empty}-I_\infty}{A}.
\end{equation}
Without both reference levels, the exponential does not separate the rates.

For small errors, differentiate $c=\lambda f_\infty$ and $e=\lambda(1-f_\infty)$ and divide by $c$ and $e$:
\begin{equation}
\frac{\delta c}{c}=\frac{\delta\lambda}{\lambda}+\frac{\delta f_\infty}{f_\infty},\qquad
\frac{\delta e}{e}=\frac{\delta\lambda}{\lambda}-\frac{\delta f_\infty}{1-f_\infty}.
\end{equation}
With $\lambda$ held fixed, reading the plateau as $0.78$ instead of $0.80$ gives $e=5\times0.22=1.1\ \mathrm{s^{-1}}$; reading it as $0.82$ gives $0.9\ \mathrm{s^{-1}}$. The error is $10\%$ of $e$ but $2.5\%$ of $c$. The slower process is the less certain one, and as $f_\infty\to1$ a fixed error in the plateau makes $e$ unmeasurable by this route.

\subsection*{(c) Electron density and trap depth}

Let $n$ be the local density of free electrons and $v$ their mean thermal speed. An empty trap of cross-section $\sigma$ captures at the rate
\begin{equation}
c=\sigma v n,\qquad v=\sqrt{\frac{8kT}{\pi m}}=2.41\times10^7\ \mathrm{cm/s}.
\end{equation}
Therefore $\sigma v=2.41\times10^{-8}\ \mathrm{cm^3/s}$ and
\begin{equation}
n=\frac{c}{\sigma v}=\frac{4\ \mathrm{s^{-1}}}{2.41\times10^{-8}\ \mathrm{cm^3/s}}
=1.66\times10^8\ \mathrm{cm^{-3}} .
\end{equation}
This is the density at the trap itself, not in the channel.

Emission is tied to capture by thermal equilibrium. Let $E_C$ be the conduction-band edge, $E_T$ the trap level, $E_F$ the Fermi level and $E=E_C-E_T$ the trap depth. For a dilute electron gas,
\begin{equation}
n=N_Ce^{-(E_C-E_F)/kT},\qquad
N_C=2\left(\frac{2\pi mkT}{h^2}\right)^{3/2}=2.24\times10^{18}\ \mathrm{cm^{-3}} .
\end{equation}
Take equal numbers of internal states for the empty and the filled trap. Then $f=[1+e^{(E_T-E_F)/kT}]^{-1}$, so $(1-f)/f=e^{(E_T-E_F)/kT}$. In equilibrium, capture and emission balance, $c(1-f)=ef$, and thus
\begin{align}
e&=c\,\frac{1-f}{f}
=\sigma vN_Ce^{-(E_C-E_F)/kT}e^{(E_T-E_F)/kT}\nonumber\\
&=\sigma vN_Ce^{-E/kT}.
\label{emission}
\end{align}
The Fermi level has cancelled: emission depends on the trap and the temperature, not on how many electrons are nearby. The prefactor is $\sigma vN_C=5.40\times10^{10}\ \mathrm{s^{-1}}$. With $kT=25.85\ \mathrm{meV}$,
\begin{equation}
E=kT\ln\frac{\sigma vN_C}{e}
=25.85\ \mathrm{meV}\times\ln(5.40\times10^{10})=0.64\ \mathrm{eV}.
\end{equation}

The ratio of the rates locates the Fermi level. From the balance, $c/e=f/(1-f)=e^{(E_F-E_T)/kT}$, so $E_F-E_T=kT\ln4=35.8\ \mathrm{meV}$. The level lies slightly below the Fermi level, as an occupancy of $0.8$ requires. The dilute-gas formula is safe here, since $n/N_C=7\times10^{-11}$. Recomputing $E_F$ from $n$ with the full Fermi--Dirac integral again gives an occupancy of $0.8$.

The depth depends on two assumptions that leave $c$ and $e$ untouched. If the empty trap has twice as many internal states as the filled one, the right side of (\ref{emission}) gains a factor 2, and the inferred depth rises by $kT\ln2=17.9\ \mathrm{meV}$. If $\sigma$ is ten times larger, the depth rises by $kT\ln10\approx60\ \mathrm{meV}$ and $n$ falls tenfold.

\subsection*{(d) Where the simple separation fails}

\paragraph{Heating.} Hold $n$, $\sigma$ and $E$ fixed and raise the temperature from 300 to $310\ \mathrm K$. Since $v\propto T^{1/2}$, capture rises to $4\sqrt{310/300}=4.07\ \mathrm{s^{-1}}$. In emission, $vN_C\propto T^2$, and the exponential gives a further factor:
\begin{equation}
\frac{e(310)}{e(300)}=\left(\frac{310}{300}\right)^2
\exp\left[\frac{E}{k}\left(\frac1{300\ \mathrm K}-\frac1{310\ \mathrm K}\right)\right]=2.37 .
\end{equation}
The relaxation rate becomes $4.07+2.37=6.44\ \mathrm{s^{-1}}$, and the plateau falls to $4.07/6.44=0.63$. At a steady $310\ \mathrm K$ the method still works, because both data belong to one temperature. It fails if they do not. Combining the rate at $310\ \mathrm K$ with the plateau at $300\ \mathrm K$ gives $e=6.44\times0.2=1.29\ \mathrm{s^{-1}}$, little more than half the value at $310\ \mathrm K$.

These numbers depend on holding $n$ fixed. If a reservoir instead keeps $E_C-E_F$ fixed, $n$ rises with temperature as well. Capture then reaches $9.1\ \mathrm{s^{-1}}$ at $310\ \mathrm K$, and the plateau stays near $0.79$ although the relaxation rate more than doubles.

\paragraph{Trapped charge.} Let the trap be neutral when empty and negative when filled. Consider a layer of thickness $d=100\ \mathrm{nm}$ with trap density $N_T$ and, as a simplification, the same $f$ throughout. At $x=0$ it touches an electron reservoir of fixed potential, and at $x=d$ the field vanishes. With elementary charge $q$ and permittivity $\varepsilon=9\varepsilon_0$, Poisson's equation for the electron's potential energy $U$ is
\begin{equation}
\frac{d^2U}{dx^2}=-\frac{q^2N_Tf}{\varepsilon},\qquad U(0)=0,\quad U'(d)=0 .
\end{equation}
One integration gives $U'(x)=q^2N_Tf(d-x)/\varepsilon$, and a second gives
\begin{equation}
U(d)=\frac{q^2N_Td^2}{2\varepsilon}\,f .
\end{equation}
Filled traps thus raise the energy of further electrons. If the free electrons stay in equilibrium with the reservoir, their density at $x=d$ varies as $e^{-U(d)/kT}$. The capture rate there, written so that it equals $c=4\ \mathrm{s^{-1}}$ at the plateau, is
\begin{equation}
c(f)=c\,e^{-a(f-f_\infty)},\qquad a=\frac{q^2N_Td^2}{2\varepsilon kT}.
\end{equation}
Near the plateau set $f=f_\infty+y$ and keep terms linear in $y$:
\begin{align}
\frac{dy}{dt}&\approx c(1-ay)(1-f_\infty-y)-e(f_\infty+y)\nonumber\\
&\approx [c(1-f_\infty)-ef_\infty]-[c+e+ca(1-f_\infty)]y .
\end{align}
The first bracket vanishes by (\ref{plateau}). The late relaxation rate is therefore
\begin{equation}
\lambda_{\rm late}=c+e+ca(1-f_\infty)=(5+0.8a)\ \mathrm{s^{-1}} .
\end{equation}
The feedback speeds up the final approach because an excess of trapped electrons now also suppresses capture.

For $N_T=10^{14}\ \mathrm{cm^{-3}}$, complete filling shifts the energy by $1.005\ \mathrm{meV}$. Then $a=1.005/25.85=0.039$ and $\lambda_{\rm late}=5.03\ \mathrm{s^{-1}}$. The simple formulas give $c=4.02$ and $e=1.01\ \mathrm{s^{-1}}$, an error of $0.6\%$ in each.

For $N_T=10^{16}\ \mathrm{cm^{-3}}$, the shift is $100.5\ \mathrm{meV}$, $a=3.89$ and $\lambda_{\rm late}=8.11\ \mathrm{s^{-1}}$. The simple formulas then give $c=6.49$ and $e=1.62\ \mathrm{s^{-1}}$, both $62\%$ above the plateau values of 4 and $1\ \mathrm{s^{-1}}$. Numerical integration of the nonlinear equation for uniform $f$, starting from $f=0$, confirmed both late rates to within $0.1\%$. In the dense case the curve is not a single exponential: an empty layer starts with $c(0)=4e^{0.8\times3.89}\approx90\ \mathrm{s^{-1}}$.

The dense result is limited by the assumption of uniform $f$. Free electrons are more numerous near the reservoir, so traps there fill sooner. When $f$ may vary with depth and the plateau at $x=d$ is kept at $0.8$, numerical integration from an empty layer gives a local relaxation rate at $x=d$ that falls from $8.4\ \mathrm{s^{-1}}$ between $0.1$ and $0.2\ \mathrm s$ to $5.5\ \mathrm{s^{-1}}$ between $1.5$ and $1.8\ \mathrm s$. The value $8.11\ \mathrm{s^{-1}}$ is therefore not a lasting late rate of such a layer. In the dilute case the rate at $x=d$ between $1.5$ and $1.8\ \mathrm s$ is still $5.03\ \mathrm{s^{-1}}$. In both cases it drifts further toward $c+e=5\ \mathrm{s^{-1}}$ at later times, when little of the transient is left; the dense layer gives about $5.3\ \mathrm{s^{-1}}$ between $2.5$ and $2.8\ \mathrm s$. A transient whose fitted rate depends on the time window is thus a warning that $c$ may not be constant.

\paragraph{Electric field.} Keep the trap neutral when empty, so that the escaping electron feels no Coulomb attraction. In a field $F$, a trapped electron can be thermally raised to an energy $w$ below the band edge and tunnel through the remaining triangular barrier. Compared with emission over the edge, it gains a factor $e^{w/kT}$ and pays the tunnelling factor $e^{-S}$, where
\begin{equation}
S=\frac2\hbar\int_0^{w/qF}\sqrt{2m(w-qFx)}\,dx
=\frac{4\sqrt{2m}\,w^{3/2}}{3\hbar qF}.
\end{equation}
The exponent $w/kT-S$ is largest where its derivative vanishes:
\begin{equation}
\frac1{kT}=\frac{2\sqrt{2mw}}{\hbar qF}
\quad\Longrightarrow\quad
w=\frac{(\hbar qF)^2}{8m(kT)^2}.
\end{equation}
At this energy $S=\frac23w\,[2\sqrt{2mw}/(\hbar qF)]=\frac23w/kT$. The net exponent is $w/(3kT)$, so emission is multiplied by roughly
\begin{equation}
\exp\left[\frac{(\hbar qF)^2}{24m(kT)^3}\right].
\end{equation}
This estimate keeps the exponent and ignores prefactors. It gives $1.1$ at $0.1\ \mathrm{MV/cm}$, where the exponent is so small that the neglected prefactor can decide the result. At $0.5\ \mathrm{MV/cm}$ it gives about 10, with $w=0.18\ \mathrm{eV}$, still well within the trap depth. The prefactor depends on the emission model. A common form adds to emission over the edge the integral of $e^{w/kT-S}$ over $w/kT$, from 0 to $E/kT$. It gives factors of about $2.6$ and $91$ at the two fields, so the simple exponential can be too small by an order of magnitude. A donor-like trap, positive when empty, is outside this estimate. There the field lowers the Coulomb barrier by $q\sqrt{qF/\pi\varepsilon}$ (the Poole--Frenkel effect), which for $\varepsilon=9\varepsilon_0$ is $0.08$ and $0.18\ \mathrm{eV}$ at the two fields. Without any tunnelling, this multiplies emission by about 22 and $10^3$ along the field, or by about 5 and 130 when averaged over directions.

A steady field does not spoil part (a), because the measured $e$ already contains its effect. It does change part (c). If $e=1\ \mathrm{s^{-1}}$ was measured at $0.5\ \mathrm{MV/cm}$, the factor of 10 would put thermal emission alone at about $0.1\ \mathrm{s^{-1}}$, and the inferred depth would rise by $w/3\approx0.06\ \mathrm{eV}$ to $0.70\ \mathrm{eV}$. With the factor of 91 the rise would be about $0.12\ \mathrm{eV}$, to $0.76\ \mathrm{eV}$.

\paragraph{Valence band.} Emission of a hole to the valence band also fills the trap, and capture of a hole empties it. With both bands active, $c$ and $e$ in (\ref{rate}) would each be a sum of an electron and a hole rate, and the transient would yield just these sums. For a gap of roughly $3.4\ \mathrm{eV}$, a hole mass of roughly $1.5\,m_0$ and the same cross-section, thermal hole emission is of order $10^{-35}\ \mathrm{s^{-1}}$. It is negligible in the dark. Hole capture is absent as long as there are no free holes.

\paragraph{Comparison with real devices.} The mass, permittivity and gap are rough values for GaN, and a depth of $0.64\ \mathrm{eV}$ is plausible for an electron trap in this material. Cross-sections vary by orders of magnitude between traps. In the $100\ \mathrm{nm}$ layer considered here, traps of density $10^{14}\ \mathrm{cm^{-3}}$ shift the potential by at most about a millivolt, far less than $kT/q$, so $c$ stays nearly constant. The shift grows as $N_Td^2$, so a thicker layer tolerates a smaller trap density. At $10^{16}\ \mathrm{cm^{-3}}$ in the same layer, $c$ is no longer constant, and the fitted rate depends on the time window. The field of $0.5\ \mathrm{MV/cm}$ is one sixth of a rough breakdown field of $3\ \mathrm{MV/cm}$, so avalanche is not expected there, but fields at the gate edge can be higher. The values $c=4\ \mathrm{s^{-1}}$ and $e=1\ \mathrm{s^{-1}}$ therefore describe a dilute trap at steady temperature and field.

Such a dilute layer shows the kinetics of trapping, but it cannot by itself cause a large current collapse. A GaN transistor channel typically holds about $10^{13}$ electrons per $\mathrm{cm^2}$. The layer with $N_T=10^{14}\ \mathrm{cm^{-3}}$ can trap at most $N_Td=10^9\ \mathrm{cm^{-2}}$. If each trapped electron displaces at most one channel electron, the channel loses no more than about $0.01\%$ of its charge. A loss of $10\%$ would need $10^{12}\ \mathrm{cm^{-2}}$ trapped electrons. Spread evenly through the same layer, they would shift the energy at $x=d$ by about $1\ \mathrm{eV}$, and $c$ could not be treated as constant.

\section*{Calculated quantities}
\begin{verbatim}
Observed relaxation rate: 5 1/s
Observed final occupancy: 0.8
Capture rate: 4 1/s
Emission rate: 1 1/s
Observed time constant: 0.2 s
Emission time constant: 1 s
Capture flux at plateau: 0.8 1/s
Emission flux at plateau: 0.8 1/s
Initial filling slope, empty trap: 4 1/s
Initial loss slope, full trap: 1 1/s
Simulated-event fit: capture: 3.989 1/s
Simulated-event fit: emission: 0.9992 1/s
Swapped rates: relaxation: 5 1/s
Swapped rates: final occupancy: 0.2
Occupancy 1 s after capture stops, formula: 0.2943
Occupancy 1 s after capture stops, simulation: 0.2937
Emission inferred if plateau is 0.78: 1.1 1/s
Emission inferred if plateau is 0.82: 0.9 1/s
Temperature: 300 K
Electron mass / free mass: 0.2
Relative permittivity: 9
Capture cross-section: 1e-15 cm^2
Mean thermal speed: 2.406e+07 cm/s
Effective density of states: 2.244e+18 cm^-3
Emission prefactor: 5.4e+10 1/s
Local electron density: 1.662e+08 cm^-3
Trap depth: 0.6389 eV
Fermi level above trap level: 35.84 meV
Fermi-statistics occupancy: 0.8
Level shift for degeneracy ratio 2: 17.92 meV
Warmer temperature: 310 K
Warmer capture rate: 4.066 1/s
Warmer emission rate: 2.37 1/s
Warmer relaxation rate: 6.436 1/s
Warmer final occupancy: 0.6318
Trap-layer thickness: 100 nm
Dilute trap density: 1e+14 cm^-3
Dilute full-charge energy shift: 1.005 meV
Dilute late relaxation rate: 5.031 1/s
Dilute naively inferred capture: 4.025 1/s
Dilute naively inferred emission: 1.006 1/s
Dense trap density: 1e+16 cm^-3
Dense full-charge energy shift: 100.5 meV
Dense late relaxation rate: 8.111 1/s
Dense naively inferred capture: 6.489 1/s
Dense naively inferred emission: 1.622 1/s
Tunnelling factor at 0.1 MV/cm: 1.096
Tunnelling factor at 0.5 MV/cm: 9.945
Best tunnelling energy below edge at 0.5 MV/cm: 0.1781 eV
Rough band gap: 3.4 eV
Rough hole mass / free mass: 1.5
Hole emission rate: 1.669e-35 1/s
Electron density / density of states: 7.407e-11
Rough breakdown field: 3 MV/cm
Higher example field / breakdown field: 0.1667
\end{verbatim}
